# Two-fidelity Gaussian-process prediction of alloy gaps, tested on withheld hybrid cells: verification in Python

```python
"""Two-fidelity autoregressive Gaussian process for alloy gaps.

Result under test: for a supercell with semilocal gap L and hybrid gap H,
    H = rho*L + a + b*x + delta,
nested data allow two successive regressions, and integrating out rho, a, b
and the scale gives Student-t predictions whose coverage is then measured on
withheld hybrid cells.
Symbols: x Al fraction; ell correlation length in x; q share of arrangement
scatter in the correlation matrix; F regression matrix; dof degrees of freedom.
The gaps come from two tight-binding models of random Al(x)Ga(1-x)N-like cells,
standing in for the two levels of theory. Energies are in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import ndtri, stdtr
from scipy.stats import t as student

rng = np.random.default_rng(2718)

# ---------- random alloy cells: the source of data ----------
# gap of pure Ga cell, cation Al-Ga step, anion shift per Al neighbour,
# conduction hopping, valence hopping (all eV)
SEMI = (1.7, 1.6, 0.20, 0.90, 0.12)
HYB = (3.2, 1.7, 0.22, 0.80, 0.13)
LATTICE = 4.5e-10  # m, rough cubic lattice constant


def lattice(n):
    """fcc cations in an n*n*n cubic cell: 12-neighbour and anion-cation maps."""
    side = 2 * n
    pos = np.array([p for p in np.ndindex(side, side, side) if sum(p) % 2 == 0])
    diff = pos[None] - pos[:, None]
    wrapped = (diff + n) % side - n
    near = ((wrapped**2).sum(-1) == 2).astype(float)
    anion = ((diff % side).max(-1) <= 1).astype(float)
    assert np.all(near.sum(1) == 12) and np.all(anion.sum(1) == 4)
    return 12 * np.eye(len(pos)) - near, anion


def random_cells(sites, n_al, count):
    cells = np.zeros((count, sites))
    for row in cells:
        row[rng.permutation(sites)[:n_al]] = 1.0
    return cells


def gaps(cells, par, lap, anion):
    """Conduction minimum minus valence maximum by diagonalization."""
    g0, step, shift, tc, tv = par
    eye = np.eye(len(lap))
    cond = tc * lap + step * cells[:, :, None] * eye
    val = tv * lap + shift * (cells @ anion.T)[:, :, None] * eye
    return g0 + np.linalg.eigvalsh(cond)[:, 0] + np.linalg.eigvalsh(val)[:, 0]


def second_order(cells, par, lap, anion):
    """Same gap from second-order perturbation theory in the disorder."""
    g0, step, shift, tc, tv = par
    green = np.linalg.pinv(lap, hermitian=True)
    total = np.full(len(cells), g0)
    for pot, hop in ((step * cells, tc), (shift * cells @ anion.T, tv)):
        mean = pot.mean(1)
        dev = pot - mean[:, None]
        total += mean - np.einsum('ci,ij,cj->c', dev, green, dev) / hop / len(lap)
    return total


N_CAMP = 40
SITES = 32
lap, anion = lattice(2)
gap_semi = np.zeros((SITES + 1, 3 * N_CAMP))
gap_hyb = np.zeros_like(gap_semi)
for k in range(SITES + 1):
    cells = random_cells(SITES, k, 3 * N_CAMP)
    gap_semi[k] = gaps(cells, SEMI, lap, anion)
    gap_hyb[k] = gaps(cells, HYB, lap, anion)
    if k == SITES // 2:
        half_cells = cells
for par, data in ((SEMI, gap_semi), (HYB, gap_hyb)):
    assert abs(data[0, 0] - par[0]) < 1e-9
    assert abs(data[-1, 0] - (par[0] + par[1] + 4 * par[2])) < 1e-9

# disorder lowering at x = 1/2: diagonalization against perturbation theory
depth, depth2 = [], []
for par, data in ((SEMI, gap_semi), (HYB, gap_hyb)):
    pert = second_order(half_cells, par, lap, anion)
    linear = 0.5 * (data[0, 0] + data[-1, 0])
    depth.append(linear - data[16].mean())
    depth2.append(linear - pert.mean())
    assert abs(depth[-1] / depth2[-1] - 1) < 0.25
    assert np.corrcoef(pert, data[16])[0, 1] > 0.8
ratio2 = depth2[1] / depth2[0]
scatter_slope = np.polyfit(gap_semi[16], gap_hyb[16], 1)[0]
assert gap_hyb[4].std() < gap_hyb[16].std()


# ---------- Gaussian-process regression ----------
def matern(x1, x2, ell):
    r = np.sqrt(5) * np.abs(x1[:, None] - x2[None]) / ell
    return (1 + r + r * r / 3) * np.exp(-r)


def own_scatter(x, q):
    return q * (4 * x * (1 - x))**2 + 1e-8


def correlation(x, ell, q):
    return (1 - q) * matern(x, x, ell) + np.diag(own_scatter(x, q))


def predict(x, F, y, xs, Fs, ell, q):
    """Student-t location and scale; y may hold several data sets as columns."""
    n, p = F.shape
    m = y.shape[1]
    C = correlation(x, ell, q)
    k = (1 - q) * matern(x, xs, ell)
    sol = np.linalg.solve(C, np.hstack([F, y, k]))
    CiF, Ciy, Cik = sol[:, :p], sol[:, p:p + m], sol[:, p + m:]
    info = F.T @ CiF
    inv_info = np.linalg.inv(info)
    theta = inv_info @ (F.T @ Ciy)
    res = y - F @ theta
    dof = n - p
    s2 = (res * (Ciy - CiF @ theta)).sum(0) / dof
    loc = Fs @ theta + Cik.T @ res
    u = Fs - Cik.T @ F
    plain = (1 - q) + own_scatter(xs, q) - (k * Cik).sum(0)
    full = plain + ((u @ inv_info) * u).sum(1)
    logml = -0.5 * (np.linalg.slogdet(C)[1] + np.linalg.slogdet(info)[1]
                    + dof * np.log(dof * s2))
    return dict(loc=loc, scale=np.sqrt(np.outer(full, s2)), logml=logml,
                theta=theta, cov=s2[0] * inv_info, dof=dof,
                plug=np.sqrt(np.outer(plain, s2 * dof / n)))


ELLS = (0.15, 0.25, 0.4, 0.7, 1.2)
QS = (0.001, 0.01, 0.05, 0.2, 0.5, 0.8, 0.95)


def averaged(x, F, y, xs, Fs):
    """Predictions on the grid of correlation shapes with posterior weights."""
    runs = [predict(x, F, y[:, None], xs, Fs, e, q) for e in ELLS for q in QS]
    logw = np.array([r['logml'][0] for r in runs])
    w = np.exp(logw - logw.max())
    w /= w.sum()
    loc = np.array([r['loc'][:, 0] for r in runs])
    scale = np.array([r['scale'][:, 0] for r in runs])
    slope = w @ np.array([r['theta'][0, 0] for r in runs])
    return w, loc, scale, runs[0]['dof'], slope


def score(w, loc, scale, dof, truth):
    """Distribution function at the truth, error of the mean, predicted sd."""
    ww = w[:, None, None]
    z = (truth[None, :, None] - loc) / scale
    pit = (ww * stdtr(dof, z)).sum(0).mean(-1)
    mean = (ww * loc).sum(0).mean(-1)
    second = (ww * (scale**2 * dof / (dof - 2) + loc**2)).sum(0).mean(-1)
    return pit, truth - mean, np.sqrt(second - mean**2)


def interval(w, loc, scale, dof, i, level=0.90):
    """Central interval of the mixture for withheld point i."""
    centre = (w[:, None] * loc[:, i]).sum(0).mean()
    reach = 50 * scale[:, i].max() + np.ptp(loc[:, i])

    def cdf(v):
        return (w[:, None] * stdtr(dof, (v - loc[:, i]) / scale[:, i])).sum(0).mean()
    return [brentq(lambda v: cdf(v) - p, centre - reach, centre + reach)
            for p in (0.5 - level / 2, 0.5 + level / 2)]


# ---------- test: recursion against joint Gaussian conditioning ----------
xc = np.append(np.linspace(0.02, 0.98, 12), 0.57)  # last cell is the new one
nc, rho0 = len(xc), 1.2
idx = np.array([1, 4, 7, 10])
smooth_l = 0.3**2 * matern(xc, xc, 0.5)
smooth_d = 0.05**2 * matern(xc, xc, 0.4)
v_l, v_d = 0.02**2, 0.005**2
eye, zero = np.eye(nc), np.zeros((nc, nc))
latent = np.zeros((4 * nc, 4 * nc))  # smooth L, scatter, second scatter, delta
for b, block in enumerate((smooth_l, v_l * eye, v_l * eye, smooth_d + v_d * eye)):
    latent[b * nc:(b + 1) * nc, b * nc:(b + 1) * nc] = block
low_map = np.hstack([eye, eye, zero, zero])
S_l, S_d = smooth_l + v_l * eye, smooth_d + v_d * eye
wl = np.linalg.solve(S_l[:12, :12], S_l[:12, 12])
wd = np.linalg.solve(S_d[np.ix_(idx, idx)], S_d[idx, 12])
w_rec = np.concatenate([rho0 * wl, wd])
w_rec[idx] -= rho0 * wd
var_rec = (rho0**2 * (S_l[12, 12] - wl @ S_l[:12, 12])
           + S_d[12, 12] - wd @ S_d[idx, 12])
mean_gap = []
for shared in (True, False):
    high_map = np.hstack([rho0 * eye, rho0 * eye * shared,
                          rho0 * eye * (not shared), eye])
    obs = np.vstack([low_map[:12], high_map[idx]])
    S = obs @ latent @ obs.T
    cross = obs @ latent @ high_map[12]
    w_joint = np.linalg.solve(S, cross)
    var_joint = high_map[12] @ latent @ high_map[12] - w_joint @ cross
    dw = w_joint - w_rec
    mean_gap.append(np.sqrt(max(dw @ S @ dw, 0.0)))
    if shared:
        assert abs(var_joint - var_rec) < 1e-10
assert mean_gap[0] < 1e-7 and mean_gap[1] > 1e-3


# ---------- test: t law and shape weight against direct integration ----------
def evidence(y, C):
    """Integral of the Gaussian likelihood over mean and log scale."""
    logs, u = np.linspace(-6, 9, 901), np.linspace(-20, 20, 1001)
    s = np.exp(logs)[:, None]
    mean = y.mean() + s * u
    Ci = np.linalg.inv(C)
    quad = y @ Ci @ y - 2 * mean * (Ci @ y).sum() + mean**2 * Ci.sum()
    f = s**(1 - len(y)) * np.exp(-quad / (2 * s * s))
    norm = (2 * np.pi)**(-len(y) / 2) / np.sqrt(np.linalg.det(C))
    return norm * f.sum() * (logs[1] - logs[0]) * (u[1] - u[0])


xt, yt = np.array([0.1, 0.35, 0.7, 0.9]), np.array([0.1, -0.2, 0.3, 0.05])
new_x, new_y = np.array([0.55]), 0.22
one = np.ones((4, 1))
r1 = predict(xt, one, yt[:, None], new_x, np.ones((1, 1)), 0.5, 0.3)
r2 = predict(xt, one, yt[:, None], new_x, np.ones((1, 1)), 0.2, 0.6)
ev1 = evidence(yt, correlation(xt, 0.5, 0.3))
ev2 = evidence(yt, correlation(xt, 0.2, 0.6))
assert abs(r1['logml'][0] - r2['logml'][0] - np.log(ev1 / ev2)) < 1e-5
both = evidence(np.append(yt, new_y), correlation(np.append(xt, new_x), 0.5, 0.3))
density_t = student.pdf(new_y, r1['dof'], r1['loc'][0, 0], r1['scale'][0, 0])
assert abs(both / ev1 / density_t - 1) < 1e-5

# ---------- campaigns on the alloy cells ----------
k_low = np.concatenate([np.arange(33), np.arange(1, 32)])
k_high = np.arange(0, 33, 4)
k_test = np.array([k for k in range(33) if k % 4])
x_low, x_high, x_test = k_low / 32, k_high / 32, k_test / 32
NODES = 21
nodes = ndtri((np.arange(NODES) + 0.5) / NODES)
nodes /= nodes.std()


def curve(x):
    return np.column_stack([np.ones_like(x), x, x * (1 - x)])


def rows(low, x):
    return np.column_stack([low, np.ones_like(x), x])


names = ('known cell', 'composition only', 'hybrid only',
         'known, no b*x term', 'known, 10 meV noise')
results = {name: [] for name in names}
rhos = []
for c in range(N_CAMP):
    y_low = np.concatenate([gap_semi[:, 3 * c], gap_semi[1:32, 3 * c + 1]])
    low_h, y_high = gap_semi[k_high, 3 * c], gap_hyb[k_high, 3 * c]
    low_t, truth = gap_semi[k_test, 3 * c + 2], gap_hyb[k_test, 3 * c + 2]
    F = rows(low_h, x_high)
    # semilocal prediction at the withheld compositions
    w, loc, sc, dof, _ = averaged(x_low, curve(x_low), y_low, x_test, curve(x_test))
    mu = w @ loc
    v_low = w @ (sc**2 * dof / (dof - 2) + loc**2) - mu**2
    low_nodes = (mu[:, None] + np.sqrt(v_low)[:, None] * nodes).ravel()
    x_nodes = np.repeat(x_test, NODES)
    # hybrid prediction: known cells first, then nodes for unknown cells
    w, loc, sc, dof, slope = averaged(
        x_high, F, y_high, np.append(x_test, x_nodes),
        np.vstack([rows(low_t, x_test), rows(low_nodes, x_nodes)]))
    rhos.append(slope)
    nt = len(x_test)
    known = (w, loc[:, :nt, None], sc[:, :nt, None], dof)
    blind = (w, loc[:, nt:].reshape(-1, nt, NODES),
             sc[:, nt:].reshape(-1, nt, NODES), dof)
    results[names[0]].append(score(*known, truth))
    results[names[1]].append(score(*blind, truth))
    w, loc, sc, dof, _ = averaged(x_high, curve(x_high), y_high, x_test, curve(x_test))
    results[names[2]].append(score(w, loc[:, :, None], sc[:, :, None], dof, truth))
    w, loc, sc, dof, _ = averaged(x_high, F[:, :2], y_high, x_test,
                                  rows(low_t, x_test)[:, :2])
    results[names[3]].append(score(w, loc[:, :, None], sc[:, :, None], dof, truth))
    noisy = y_high + 0.010 * rng.standard_normal(len(y_high))
    noisy_truth = truth + 0.010 * rng.standard_normal(nt)
    w, loc, sc, dof, _ = averaged(x_high, F, noisy, x_test, rows(low_t, x_test))
    results[names[4]].append(score(w, loc[:, :, None], sc[:, :, None], dof, noisy_truth))
    if c == 0:
        show = dict(F=F, known=known, blind=blind, truth=truth, low=low_t,
                    mu=mu, v=v_low, y=y_high)

table = {}
for name in names:
    pit, err, sd = np.array(results[name]).transpose(1, 0, 2)
    in90 = (pit > 0.05) & (pit < 0.95)
    in50 = (pit > 0.25) & (pit < 0.75)
    table[name] = (100 * in90.mean(), 100 * in90.mean(1).std(ddof=1) / np.sqrt(N_CAMP),
                   100 * in50.mean(), 1e3 * np.sqrt((err**2).mean()), 1e3 * sd.mean())
assert table[names[0]][0] > 80 and table[names[1]][0] > 80
assert 35 < table[names[0]][2] < 80
assert table[names[0]][3] < 0.6 * table[names[2]][3]
assert abs(np.mean(rhos) - ratio2) < 0.15

# ---------- test: variance added by an unknown semilocal gap ----------
j = 10
low_j = show['mu'][j] + np.sqrt(show['v'][j]) * nodes
xj = np.full(NODES, x_test[j])
r = predict(x_high, show['F'], show['y'][:, None], xj, rows(low_j, xj), 0.4, 0.2)
mid = predict(x_high, show['F'], show['y'][:, None], xj[:1],
              rows(show['mu'][j:j + 1], xj[:1]), 0.4, 0.2)
infl = r['dof'] / (r['dof'] - 2)
explicit = infl * (r['scale']**2).mean() + r['loc'].var()
formula = (infl * mid['scale'][0, 0]**2
           + (mid['theta'][0, 0]**2 + infl * mid['cov'][0, 0]) * show['v'][j])
assert abs(explicit / formula - 1) < 1e-6

# ---------- test: exact coverage when the correlation shape is known ----------
draws = 20000
x_all = np.append(x_high, x_test[j])
root = np.linalg.cholesky(correlation(x_all, 0.5, 0.3))
F_new = rows(show['low'][j:j + 1], x_test[j:j + 1])
F_all = np.vstack([show['F'], F_new])
sim = (F_all @ np.array([1.2, 1.0, 0.1]))[:, None]
sim = sim + 0.01 * root @ rng.standard_normal((len(x_all), draws))
r = predict(x_high, show['F'], sim[:-1], x_test[j:j + 1], F_new, 0.5, 0.3)
miss = np.abs(sim[-1] - r['loc'][0])
cover_t = np.mean(miss < student.ppf(0.95, r['dof']) * r['scale'][0])
cover_plug = np.mean(miss < ndtri(0.95) * r['plug'][0])
assert abs(cover_t - 0.90) < 0.01 and cover_plug < 0.85

# ---------- effects outside the intervals ----------
lap3, anion3 = lattice(3)
big = gaps(random_cells(108, 54, 40), HYB, lap3, anion3)
size_shift = big.mean() - gap_hyb[16].mean()
size_error = np.hypot(big.std(ddof=1) / np.sqrt(len(big)),
                      gap_hyb[16].std(ddof=1) / np.sqrt(3 * N_CAMP))
T_USE, VARSHNI_A, VARSHNI_B = 450.0, 0.9e-3, 800.0  # K, eV/K, K: rough
thermal = -VARSHNI_A * T_USE**2 / (T_USE + VARSHNI_B)
MISMATCH, HYDRO, POISSON = 0.024, -8.0, 0.5  # rough; last is -e_zz/e_xx
strain = HYDRO * 0.25 * MISMATCH * (2 - POISSON)
mixing = (gap_hyb[8].mean() - gap_semi[8].mean()) * 5 / 25
COST = 50  # assumed cost of a hybrid run in semilocal runs

# ---------- report ----------
print('Model: gap0, cation step, anion shift, t_c, t_v (eV)')
print('  semilocal:', *SEMI, ' hybrid:', *HYB)
for label, par in (('semilocal', SEMI), ('hybrid', HYB)):
    mass = [const.hbar**2 / (2 * h * const.e * LATTICE**2) / const.m_e for h in par[3:]]
    print(f'{label} electron, hole mass (m_e): {mass[0]:.2f}, {mass[1]:.2f}')
print(f'End gaps x=0, x=1 semilocal (eV): {gap_semi[0,0]:.2f}, {gap_semi[-1,0]:.2f}')
print(f'End gaps x=0, x=1 hybrid (eV): {gap_hyb[0,0]:.2f}, {gap_hyb[-1,0]:.2f}')
print(f'Lowering at x=0.5, semilocal, hybrid (meV): {1e3*depth[0]:.1f}, {1e3*depth[1]:.1f}')
print(f'  same, second order (meV): {1e3*depth2[0]:.1f}, {1e3*depth2[1]:.1f}')
print(f'Cell scatter x=0.5, semilocal, hybrid (meV): '
      f'{1e3*gap_semi[16].std():.2f}, {1e3*gap_hyb[16].std():.2f}')
print(f'Hybrid cell scatter at x=0.125 (meV): {1e3*gap_hyb[4].std():.2f}')
print(f'Ratio of second-order lowerings: {ratio2:.3f}')
print(f'Slope of hybrid on semilocal scatter, x=0.5: {scatter_slope:.3f}')
print(f'Ratio of end-to-end linear trends: '
      f'{np.ptp(gap_hyb[[0,-1],0])/np.ptp(gap_semi[[0,-1],0]):.3f}')
print(f'Fitted rho, mean and sd over campaigns: {np.mean(rhos):.3f}, {np.std(rhos):.3f}')
print(f'Recursion-joint rms mean gap, shared scatter (meV): {1e3*mean_gap[0]:.1e}')
print(f'  same, independent scatter (meV): {1e3*mean_gap[1]:.2f}')
print(f'Known-shape 90% coverage: t {100*cover_t:.1f} %, plug-in normal {100*cover_plug:.1f} %')
print(f'Campaigns {N_CAMP}; semilocal {len(k_low)}, hybrid {len(k_high)}, withheld {len(k_test)}')
print('Method: cover90 +- s.e. (%), cover50 (%), rms error, mean sd (meV)')
for name in names:
    a = table[name]
    print(f'  {name}: {a[0]:.1f} +- {a[1]:.1f}, {a[2]:.1f}, {a[3]:.2f}, {a[4]:.2f}')
print('First campaign: x, L, H, 90% known cell, 90% composition only (eV)')
for i in range(1, len(k_test), 3):
    lo, hi = interval(*show['known'], i)
    lo2, hi2 = interval(*show['blind'], i)
    print(f"  {x_test[i]:.4f} {show['low'][i]:.4f} {show['truth'][i]:.4f} "
          f'[{lo:.4f}, {hi:.4f}] [{lo2:.4f}, {hi2:.4f}]')
print(f'Assumed hybrid cost (semilocal runs): {COST}')
print(f'Two-fidelity campaign cost (semilocal runs): {len(k_low)+COST*len(k_high)}')
print(f'Hybrid at all 33 compositions (semilocal runs): {33*COST}')
print(f'108- minus 32-cation hybrid gap, x=0.5 (meV): '
      f'{1e3*size_shift:.1f} +- {1e3*size_error:.1f}')
print(f'Scatter in 108-cation cells, x=0.5 (meV): {1e3*big.std():.2f}')
print(f'Rough thermal inputs: {T_USE:.0f} K, {1e3*VARSHNI_A:.1f} meV/K, {VARSHNI_B:.0f} K')
print(f'Rough thermal gap shift (meV): {1e3*thermal:.0f}')
print(f'Rough strain inputs: mismatch {100*MISMATCH:.1f} %, {HYDRO:.0f} eV, ratio {POISSON}')
print(f'Rough strain gap shift, x=0.25 on GaN (meV): {1e3*strain:.0f}')
print(f'Exact exchange 25 to 30 %, linear rule, x=0.25 (meV): {1e3*mixing:.0f}')
print('every check passed')
```

It prints:

```
Model: gap0, cation step, anion shift, t_c, t_v (eV)
  semilocal: 1.7 1.6 0.2 0.9 0.12  hybrid: 3.2 1.7 0.22 0.8 0.13
semilocal electron, hole mass (m_e): 0.21, 1.57
hybrid electron, hole mass (m_e): 0.24, 1.45
End gaps x=0, x=1 semilocal (eV): 1.70, 4.10
End gaps x=0, x=1 hybrid (eV): 3.20, 5.78
Lowering at x=0.5, semilocal, hybrid (meV): 89.7, 109.1
  same, second order (meV): 89.9, 109.6
Cell scatter x=0.5, semilocal, hybrid (meV): 10.09, 11.77
Hybrid cell scatter at x=0.125 (meV): 3.86
Ratio of second-order lowerings: 1.220
Slope of hybrid on semilocal scatter, x=0.5: 1.166
Ratio of end-to-end linear trends: 1.075
Fitted rho, mean and sd over campaigns: 1.203, 0.009
Recursion-joint rms mean gap, shared scatter (meV): 1.8e-12
  same, independent scatter (meV): 19.65
Known-shape 90% coverage: t 89.7 %, plug-in normal 76.5 %
Campaigns 40; semilocal 64, hybrid 9, withheld 24
Method: cover90 +- s.e. (%), cover50 (%), rms error, mean sd (meV)
  known cell: 96.7 +- 1.3, 56.9, 0.36, 0.53
  composition only: 90.8 +- 1.1, 58.4, 9.36, 9.05
  hybrid only: 89.3 +- 2.1, 49.9, 10.64, 11.34
  known, no b*x term: 94.7 +- 1.2, 59.2, 0.83, 1.22
  known, 10 meV noise: 82.1 +- 2.1, 45.0, 11.68, 13.08
First campaign: x, L, H, 90% known cell, 90% composition only (eV)
  0.0625 1.8323 3.3400 [3.3393, 3.3403] [3.3330, 3.3430]
  0.1875 2.1023 3.6261 [3.6248, 3.6268] [3.6096, 3.6346]
  0.3125 2.3827 3.9246 [3.9232, 3.9260] [3.9005, 3.9356]
  0.4375 2.6523 4.2107 [4.2082, 4.2115] [4.2049, 4.2450]
  0.5625 2.9602 4.5416 [4.5400, 4.5430] [4.5223, 4.5623]
  0.6875 3.2656 4.8703 [4.8689, 4.8716] [4.8561, 4.8911]
  0.8125 3.5735 5.2025 [5.2012, 5.2034] [5.2087, 5.2338]
  0.9375 3.9278 5.5910 [5.5908, 5.5919] [5.5833, 5.5933]
Assumed hybrid cost (semilocal runs): 50
Two-fidelity campaign cost (semilocal runs): 514
Hybrid at all 33 compositions (semilocal runs): 1650
108- minus 32-cation hybrid gap, x=0.5 (meV): -20.8 +- 2.4
Scatter in 108-cation cells, x=0.5 (meV): 13.10
Rough thermal inputs: 450 K, 0.9 meV/K, 800 K
Rough thermal gap shift (meV): -146
Rough strain inputs: mismatch 2.4 %, -8 eV, ratio 0.5
Rough strain gap shift, x=0.25 on GaN (meV): -72
Exact exchange 25 to 30 %, linear rule, x=0.25 (meV): 306
every check passed
```
